**Relativistic part of the lead-acid cell voltage**

The program estimates $eV_{\rm rel}=L+R_p-G_{\rm so}$, where $L$ is the relativistic lowering of the empty 6s band of PbO$_2$, $R_p$ the rise of the averaged 6p level of lead, and $G_{\rm so}$ the spin–orbit gain per electron in a model p band. It asserts that the Dirac solver agrees with exact hydrogen-like levels, that the 6s lowering vanishes as $1/c^2$ in a fixed potential, and that a denser basis leaves the 6s level unchanged within 0.02 eV. The density-functional solver is compared with a separate Ne calculation, and Janak's theorem with finite differences of the total energy. For the rutile lattice model it asserts that $L=\delta_s/2$ on a centred path at three hoppings, with $\delta_s$ the lowering of the lead 6s level, and that $L$ equals the integrated 6s weight on an off-centre path. It also asserts that total energies of lead sites reproduce the band estimate without its spin–orbit term, $L+R_p$, within 0.15 V and that the central value exceeds half of 2.1 V. The output gives $\delta_s=3.64$ eV and $V_{\rm rel}=1.60$ V, or 76 percent of the cell voltage. Varying the site charge and the level offset together spreads the result from 0.78 to 2.45 V, so the low corner lies below one half.

## Numerical verification

```python
"""Relativistic part of the lead-acid cell voltage, an estimate.

Result under test:  e*V_rel = L_band + R_p - G_so  exceeds half of 2.1 eV.
  L_band : relativistic lowering of the mean energy of the empty 6s band of PbO2
  R_p    : relativistic rise of the j-averaged 6p level of lead
  G_so   : spin-orbit energy gain per electron in the p band of the metal
  delta_s: relativistic lowering of the 6s level of a lead site
Half rule: L_band = delta_s/2 when the 6s level moves symmetrically through
the O 2p level, for any s-p hopping that is the same with and without
relativity; the change of hopping as the 6s orbital contracts is neglected.
Lead sites: spherical LDA, radial Dirac or Schroedinger equation, in hartree
atomic units; c=None selects the Schroedinger equation.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.special import erf
from pyscf import gto, dft
from pyscf.dft import libxc

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
C = 1.0 / const.alpha
CELL_VOLTAGE = 2.1   # rough measured value, an input

# ---------- radial grid, Gaussian-shaped nucleus, basis ----------
x = np.linspace(np.log(1e-8), np.log(40.0), 1000)
r = np.exp(x)
w = r * (x[1] - x[0])
NUCLEAR_RMS = (0.836 * 208 ** (1 / 3) + 0.570) * 1e-15 / BOHR
SHAPE = erf(np.sqrt(1.5) * r / NUCLEAR_RMS) / r
LARGEST_EXPONENT = (1.5e8, 5e7, 2e5, 5e3)


def make_block(l, kappa, ratio=2.2):
    """Orthonormal large and small radial functions and kinetic matrices."""
    count = int(np.ceil(np.log(LARGEST_EXPONENT[l] / 0.02) / np.log(ratio))) + 1
    a = (0.02 * ratio ** np.arange(count))[:, None]
    g = r ** (l + 1) * np.exp(-a * r ** 2)
    g /= np.sqrt((g ** 2 * w).sum(axis=1))[:, None]
    f = g * ((l + 1 + kappa) / r - 2 * a * r)      # (d/dr + kappa/r) g
    chol = np.linalg.cholesky((g * w) @ g.T)
    large = np.linalg.solve(chol, g)
    slope = np.linalg.solve(chol, f)
    f = f / np.sqrt((f ** 2 * w).sum(axis=1))[:, None]
    small = np.linalg.solve(np.linalg.cholesky((f * w) @ f.T), f)
    return large, small, 0.5 * (slope * w) @ slope.T, (slope * w) @ small.T


BLOCKS = {(l, k): make_block(l, k) for l in range(4)
          for k in ([-1] if l == 0 else [-l - 1, l])}


def orbitals(v, block, c, count):
    """Lowest bound levels and their radial densities in the potential v."""
    large, small, kinetic, coupling = block
    v_large = (large * (w * v)) @ large.T
    if c is None:
        e, u = np.linalg.eigh(v_large + kinetic)
        return e[:count], (u[:, :count].T @ large) ** 2
    n = len(large)
    v_small = (small * (w * v)) @ small.T - 2 * c * c * np.eye(n)
    e, u = np.linalg.eigh(np.block([[v_large, c * coupling],
                                    [c * coupling.T, v_small]]))
    u = u[:, n:n + count]                          # skip negative continuum
    return e[n:n + count], (u[:n].T @ large) ** 2 + (u[n:].T @ small) ** 2


last_potential = {}


def scf(Z, occupation, c=None):
    """Self-consistent spherical LDA; occupation[l] lists electrons per shell."""
    electrons = sum(sum(o) for o in occupation.values())
    tail = 1 + Z - electrons
    phi = 1 / (1 + 0.53625 * r * Z ** (1 / 3) / 0.8853) ** 2
    v_ee = last_potential.get((Z, c), (Z - tail) * (1 - phi) * SHAPE).copy()
    v_nuc = -Z * SHAPE
    for _ in range(300):
        rho, level_sum, levels = np.zeros_like(r), 0.0, {}
        for l, occ in occupation.items():
            kappas = [-l - 1] if (c is None or l == 0) else [-l - 1, l]
            for k in kappas:
                part = 1.0 if len(kappas) == 1 else abs(k) / (2 * l + 1)
                e, dens = orbitals(v_nuc + v_ee, BLOCKS[l, k], c, len(occ))
                n = part * np.array(occ, float)
                rho += n @ dens
                level_sum += n @ e
                levels[l, k] = e
        inside = CubicSpline(x, rho * r).antiderivative()(x)
        outside = CubicSpline(x, rho).antiderivative()(x)
        v_h = inside / r + outside[-1] - outside
        exc, vxc = libxc.eval_xc("lda,vwn", rho / (4 * np.pi * r ** 2),
                                 spin=0, deriv=1)[:2]
        residual = v_h + np.ravel(vxc[0]) - v_ee
        energy = level_sum - w @ (rho * v_ee) + w @ (rho * (v_h / 2 + np.ravel(exc)))
        if np.max(np.abs(r * residual)) < 1e-6:
            break
        v_ee = v_ee + 0.35 * residual
    else:
        raise RuntimeError("self-consistency not reached")
    last_potential[Z, c] = v_ee
    return {"E": energy, "levels": levels, "v": v_nuc + v_ee}


def lead(s, p, c=None):
    return scf(82, {0: [2] * 5 + [s], 1: [6] * 4 + [p], 2: [10] * 3, 3: [14]}, c)


def p_average(levels, shell):
    if (1, 1) in levels:
        return (levels[1, 1][shell] + 2 * levels[1, -2][shell]) / 3
    return levels[1, -2][shell]


# ---------- test: Dirac solver against exact hydrogen-like levels ----------
for n, l, kappa in [(1, 0, -1), (2, 0, -1), (2, 1, 1), (2, 1, -2), (4, 0, -1)]:
    gamma = np.sqrt(kappa ** 2 - (82 / C) ** 2)
    exact = C ** 2 * (1 / np.sqrt(1 + (82 / C / (n - abs(kappa) + gamma)) ** 2) - 1)
    found = orbitals(-82 * SHAPE, BLOCKS[l, kappa], C, 4)[0][n - l - 1]
    # the tolerance covers the finite nucleus, absent from the exact formula
    assert abs(found / exact - 1) < 2e-3, (n, kappa, found, exact)

# ---------- test: LDA solver against a three-dimensional Ne calculation ----------
neon = scf(10, {0: [2, 2], 1: [6]})["levels"]
basis = ([[0, [0.08 * 2.2 ** i, 1.0]] for i in range(18)]
         + [[1, [0.08 * 2.2 ** i, 1.0]] for i in range(12)])
mol = gto.M(atom="Ne 0 0 0", basis={"Ne": basis}, verbose=0)
ks = dft.RKS(mol)
ks.xc = "lda,vwn"
ks.kernel()
assert ks.converged
assert abs(neon[0, -1][1] - ks.mo_energy[1]) < 1e-3
assert abs(neon[1, -2][0] - ks.mo_energy[2:5].mean()) < 1e-3

# ---------- lead sites with and without relativity ----------
configs = [(2, 2), (2, 1), (2, 0.5), (1.5, 0.5), (1, 0.5), (2, 0), (1, 0), (0, 0)]
nonrel = {q: lead(*q) for q in configs}
rel = {q: lead(*q, c=C) for q in configs}
shift_E = {q: (rel[q]["E"] - nonrel[q]["E"]) * HARTREE for q in configs}
drop_s = {q: (nonrel[q]["levels"][0, -1][5] - rel[q]["levels"][0, -1][5]) * HARTREE
          for q in configs}
rise_p = {q: (p_average(rel[q]["levels"], 4) - p_average(nonrel[q]["levels"], 4))
          * HARTREE for q in configs}
site = (1.5, 0.5)
delta_s, R_p = drop_s[site], rise_p[2, 1]

# Janak: slope of total energy with 6s occupation equals the 6s level
slope = (lead(1.6, 0.5, C)["E"] - lead(1.4, 0.5, C)["E"]) / 0.2 * HARTREE
level = rel[site]["levels"][0, -1][5] * HARTREE
assert abs(slope - level) < 0.01, (slope, level)

# denser basis in the same potential leaves the 6s level unchanged
dense = orbitals(rel[site]["v"], make_block(0, -1, 1.9), C, 6)[0][5] * HARTREE
assert abs(dense - level) < 0.02, (dense, level)

# the lowering dies out as 1/c^2 in a fixed potential
fixed = nonrel[2, 2]["v"]
schroedinger = orbitals(fixed, BLOCKS[0, -1], None, 6)[0][5]
remains = [schroedinger - orbitals(fixed, BLOCKS[0, -1], m * C, 6)[0][5]
           for m in (20, 40)]
assert remains[1] > 0 and abs(remains[0] / remains[1] - 4) < 0.1, remains
assert abs(R_p) < 0.3 * delta_s

# light atoms: relativistic shift of the oxygen 2p level is negligible
oxygen = [scf(8, {0: [2, 2], 1: [4]}, c)["levels"] for c in (None, C)]
shift_O = (p_average(oxygen[1], 0) - p_average(oxygen[0], 0)) * HARTREE
assert abs(shift_O) < 0.05

# ---------- empty 6s band: rutile lattice of regular octahedra ----------
u = 1 - 1 / np.sqrt(2)
cell = np.array([1, 1, 2 * u])
lead_sites = np.array([[0, 0, 0], [0.5, 0.5, 0.5]])
oxygen_sites = np.array([[u, u, 0], [-u, -u, 0],
                         [0.5 + u, 0.5 - u, 0.5], [0.5 - u, 0.5 + u, 0.5]])
k_line = (np.arange(6) + 0.5) / 6
k_points = np.array(list(itertools.product(k_line, repeat=3)))
hop = np.zeros((len(k_points), 2, 12), complex)
bonds = 0
for i, j in itertools.product(range(2), range(4)):
    for T in itertools.product((-1, 0, 1), repeat=3):
        d = (oxygen_sites[j] + T - lead_sites[i]) * cell
        length = np.linalg.norm(d)
        if length < 1.1 * np.sqrt(2) * u:
            bonds += 1
            phase = np.exp(2j * np.pi * k_points @ np.array(T))
            hop[:, i, 3 * j:3 * j + 3] += phase[:, None] * d / length
assert bonds == 12   # six oxygen neighbours for each of two lead atoms


def empty_band(eps_s, v):
    """Mean energy and mean 6s weight of the two highest bands; O 2p at zero."""
    h = np.zeros((len(k_points), 14, 14), complex)
    h[:, [0, 1], [0, 1]] = eps_s
    h[:, :2, 2:] = v * hop
    h[:, 2:, :2] = v * hop.conj().transpose(0, 2, 1)
    e, vec = np.linalg.eigh(h)
    weight = (np.abs(vec[:, :2, -2:]) ** 2).sum() / (2 * len(k_points))
    return e[:, -2:].mean(), weight


def lowering(drop, middle, v):
    return empty_band(middle + drop / 2, v)[0] - empty_band(middle - drop / 2, v)[0]


V_BOND, OFFSET = 2.0, 2.0   # eV, round model parameters
for v in (1.0, 2.0, 3.0):
    assert abs(lowering(delta_s, 0.0, v) - delta_s / 2) < 1e-8
nodes, gauss = np.polynomial.legendre.leggauss(24)
integral = sum(g * delta_s / 2 * empty_band(1.0 + t * delta_s / 2, V_BOND)[1]
               for t, g in zip(nodes, gauss))
assert abs(integral - lowering(delta_s, 1.0, V_BOND)) < 0.02
L_band = lowering(delta_s, 0.0, V_BOND)
L_down = lowering(delta_s, -OFFSET, V_BOND)
L_up = lowering(delta_s, OFFSET, V_BOND)

# ---------- spin-orbit gain in a one-third filled p band ----------
neutral = rel[2, 2]["levels"]
zeta = 2 / 3 * (neutral[1, -2][4] - neutral[1, 1][4]) * HARTREE
eps = np.zeros((3, 3, 3))
for a, b, c3 in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c3], eps[a, c3, b] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(pauli[m] / 2, -1j * eps[m]) for m in range(3))
assert np.allclose(np.linalg.eigvalsh(LS), [-1, -1, 0.5, 0.5, 0.5, 0.5])
P_SIGMA, P_PI = 2.0, -0.5   # eV, round model parameters


def p_band_energy(strength, n=12):
    """Mean energy per electron of the lowest third of the band states."""
    line = np.cos(2 * np.pi * (np.arange(n) + 0.5) / n)
    cosines = np.array(list(itertools.product(line, repeat=3)))
    diag = 2 * P_SIGMA * cosines + 2 * P_PI * (cosines.sum(1)[:, None] - cosines)
    h = np.zeros((len(cosines), 6, 6), complex) + strength * LS
    h[:, range(6), range(6)] += np.hstack([diag, diag])
    e = np.sort(np.linalg.eigvalsh(h).ravel())
    return e[:len(e) // 3].mean()


G_so = p_band_energy(0.0) - p_band_energy(zeta)
assert 0 < G_so < 0.5 * zeta   # the free atom would gain zeta per electron

# ---------- voltage ----------
V_rel = L_band + R_p - G_so
V_low = lowering(drop_s[2, 2], -OFFSET, V_BOND) + R_p - G_so
V_high = lowering(drop_s[1, 0], OFFSET, V_BOND) + R_p - G_so
V_sites = (shift_E[1, 0.5] + shift_E[2, 2] - 2 * shift_E[2, 0.5]) / 2
V_ions = (shift_E[0, 0] + shift_E[2, 2] - 2 * shift_E[2, 0]) / 2
assert abs(V_sites - (L_band + R_p)) < 0.15, (V_sites, L_band + R_p)
assert V_ions > V_rel
assert V_rel > 0.5 * CELL_VOLTAGE

print(f"cell voltage, rough measured input: {CELL_VOLTAGE:.1f} V")
print("6s level of lead, nonrelativistic / relativistic / lowering, eV:")
for name, q in [("neutral 6s2 6p2", (2, 2)), ("site 6s1.5 6p0.5", site),
                ("bare ion 6s1", (1, 0))]:
    a, b = (t[q]["levels"][0, -1][5] * HARTREE for t in (nonrel, rel))
    print(f"  {name}: {a:.2f} / {b:.2f} / {drop_s[q]:.2f}")
print(f"rise of j-averaged 6p level, 6s2 6p1: {R_p:.3f} eV")
print(f"rise of j-averaged 6p level, neutral: {rise_p[2, 2]:.3f} eV")
print(f"relativistic shift of O 2p level: {shift_O:.4f} eV")
print(f"Janak check, dE/dn and 6s level: {slope:.3f} and {level:.3f} eV")
print(f"sigma hopping per Pb-O bond: {V_BOND:.1f} eV")
print(f"6s weight of empty band, 6s at +delta_s/2: "
      f"{empty_band(delta_s / 2, V_BOND)[1]:.3f}")
print(f"6s weight of empty band, 6s at -delta_s/2: "
      f"{empty_band(-delta_s / 2, V_BOND)[1]:.3f}")
print(f"band lowering, path centred on O 2p: {L_band:.2f} eV")
print(f"band lowering, path centre {OFFSET:.1f} eV below O 2p: {L_down:.2f} eV")
print(f"band lowering, path centre {OFFSET:.1f} eV above O 2p: {L_up:.2f} eV")
print(f"p-band hoppings sigma, pi: {P_SIGMA:.1f}, {P_PI:.1f} eV")
print(f"6p spin-orbit constant zeta (free-atom gain per electron): {zeta:.2f} eV")
print(f"spin-orbit gain per electron in the p band: {G_so:.3f} eV")
print(f"relativistic voltage, central estimate: {V_rel:.2f} V")
print(f"share of the cell voltage: {100 * V_rel / CELL_VOLTAGE:.0f} percent")
print(f"voltage left without relativity: {CELL_VOLTAGE - V_rel:.2f} V")
print(f"low corner (neutral lead, path centre below): {V_low:.2f} V")
print(f"high corner (bare ion, path centre above): {V_high:.2f} V")
print(f"band estimate without spin-orbit term: {L_band + R_p:.2f} V")
print(f"same from total energies of lead sites: {V_sites:.2f} V")
print(f"bare-ion reaction Pb + Pb4+ -> 2 Pb2+: {V_ions:.2f} V")
print("no test failed")
```

Printed output:

```
cell voltage, rough measured input: 2.1 V
6s level of lead, nonrelativistic / relativistic / lowering, eV:
  neutral 6s2 6p2: -9.72 / -12.25 / 2.53
  site 6s1.5 6p0.5: -24.78 / -28.42 / 3.64
  bare ion 6s1: -33.50 / -37.94 / 4.44
rise of j-averaged 6p level, 6s2 6p1: -0.105 eV
rise of j-averaged 6p level, neutral: 0.042 eV
relativistic shift of O 2p level: 0.0075 eV
Janak check, dE/dn and 6s level: -28.422 and -28.421 eV
sigma hopping per Pb-O bond: 2.0 eV
6s weight of empty band, 6s at +delta_s/2: 0.597
6s weight of empty band, 6s at -delta_s/2: 0.403
band lowering, path centred on O 2p: 1.82 eV
band lowering, path centre 2.0 eV below O 2p: 1.44 eV
band lowering, path centre 2.0 eV above O 2p: 2.20 eV
p-band hoppings sigma, pi: 2.0, -0.5 eV
6p spin-orbit constant zeta (free-atom gain per electron): 1.00 eV
spin-orbit gain per electron in the p band: 0.118 eV
relativistic voltage, central estimate: 1.60 V
share of the cell voltage: 76 percent
voltage left without relativity: 0.50 V
low corner (neutral lead, path centre below): 0.78 V
high corner (bare ion, path centre above): 2.45 V
band estimate without spin-orbit term: 1.71 V
same from total energies of lead sites: 1.77 V
bare-ion reaction Pb + Pb4+ -> 2 Pb2+: 4.34 V
no test failed
```
